**Explicit MOS surface potential: guess plus two Halley corrections**

The program solves $x+G\,S(x)=g$ with a closed-form guess and exactly two Halley corrections. Here $x$ is the surface potential and $g$ the gate voltage beyond flat band, both in units of $kT/q$; $G$ is the normalised body factor, and $S$ is the signed square root of the first integral of Poisson's equation. It asserts that this first integral agrees with quadrature of the charge density, and that the surface potential agrees with a finite-volume Poisson solution in depth; the largest difference at three biases is 0.20 µV. It also asserts the factorisation behind the inversion guess, the accuracy of the explicit Lambert function, the derivatives of $S$, and the cubic error law with its flat-band and deep-inversion limits. A scan of 55,335 points against extended-precision bisection asserts an error below 1 nV at 300 K. The output shows a largest error of 7.6 mV for the guess, 4.0 µV after one correction and about $10^{-15}$ V after two. Two Newton steps from the same guess leave up to 0.95 µV. The scan covers $|g|\le150$, $1\le G\le20$ and values from 20 to 100 of the normalised sum of twice the Fermi potential and the channel voltage; it is not a proof outside that grid.

## Numerical verification

```python
"""Explicit MOS surface potential: analytic guess plus two Halley corrections.

Claim under test: the root x of
    x + G*S(x) = xg,   S = sign(x)*sqrt(H),
    H = exp(-x) + x - 1 + exp(-xn)*(exp(x) - x - 1)
is obtained to better than 1 nV (at 300 K) without iteration to convergence.
x  : surface potential / thermal voltage
xg : (gate-bulk voltage - flat-band voltage) / thermal voltage
G  : body factor / sqrt(thermal voltage)
xn : (twice the Fermi potential + channel voltage) / thermal voltage
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import lambertw

mp.mp.dps = 40


# ---------------- the explicit algorithm ----------------
def lambert_explicit(log_t):
    """Closed approximation to W(t), evaluated from log(t)."""
    L = np.logaddexp(0.0, log_t)
    return L * (1 - np.log1p(L) / (2 + L))


def accumulation_guess(z, G):
    """Guess for x when xg = -z is negative; also returns W."""
    W = lambert_explicit(np.log(G / 2) + (z + G) / 2)
    return -2 * np.log(2 * W / G), W


def positive_guess(xg, G, xn):
    """Guess for x when xg >= 0; also returns the intermediates."""
    x_rough = (np.sqrt(G**2 / 4 + xg) - G / 2)**2
    q = -np.expm1(-x_rough)
    xd = q + (np.sqrt(G**2 / 4 + xg - q) - G / 2)**2
    xe = 2 * xg + G**2 - xd
    K = (xe - np.minimum(xd, xn + 4)) / G**2
    u = lambert_explicit(xd - xn - np.log(K))
    x = np.where(u < 1, xd - u, xn + np.log(K * u))
    return x, (x_rough, q, xd, xe, K, u)


def signed_root(x, xn):
    """S and its first two derivatives, with a series near x = 0."""
    d = np.exp(-xn)
    a, b = (1 + d) / 2, (1 - d) / 6
    small = np.abs(x) < 1e-3
    s = np.where(small, x, 0.0)
    P = a - b * s + a * s**2 / 12 - b * s**3 / 20
    P1 = -b + a * s / 6 - 3 * b * s**2 / 20
    P2 = a / 6 - 3 * b * s / 10
    R = np.sqrt(P)
    R1 = P1 / (2 * R)
    R2 = P2 / (2 * R) - P1**2 / (4 * R**3)
    v = np.where(small, 1.0, x)
    H = np.expm1(-v) + v + d * (np.expm1(v) - v)
    H1 = -np.expm1(-v) + d * np.expm1(v)
    H2 = np.exp(-v) + d * np.exp(v)
    S = np.sign(v) * np.sqrt(H)
    S1 = H1 / (2 * S)
    S2 = (H2 - 2 * S1**2) / (2 * S)
    return (np.where(small, s * R, S),
            np.where(small, R + s * R1, S1),
            np.where(small, 2 * R1 + s * R2, S2))


def halley(x, xg, G, xn):
    S, S1, S2 = signed_root(x, xn)
    r, r1, r2 = x + G * S - xg, 1 + G * S1, G * S2
    return x - r / (r1 - r * r2 / (2 * r1))


def newton(x, xg, G, xn):
    S, S1, _ = signed_root(x, xn)
    return x - (x + G * S - xg) / (1 + G * S1)


def surface_potential(xg, G, xn):
    """Guess, first correction, second correction."""
    neg, _ = accumulation_guess(np.maximum(-xg, 0.0), G)
    pos, _ = positive_guess(np.maximum(xg, 0.0), G, xn)
    x0 = np.where(xg < 0, neg, pos)
    x1 = halley(x0, xg, G, xn)
    return x0, x1, halley(x1, xg, G, xn)


# ---------------- independent references ----------------
def reference_bisection(xg, G, xn):
    """Extended-precision bisection of the defining equation."""
    xg, G, xn = (np.asarray(v, dtype=np.longdouble) for v in (xg, G, xn))
    lo, hi = np.minimum(xg, 0), np.maximum(xg, 0)
    d = np.exp(-xn)
    for _ in range(75):
        m = (lo + hi) / 2
        H = np.expm1(-m) + m + d * (np.expm1(m) - m)
        high = m + np.sign(m) * G * np.sqrt(np.maximum(H, 0)) > xg
        hi, lo = np.where(high, m, hi), np.where(high, lo, m)
    return (lo + hi) / 2


def mp_S(x, xn):
    x = mp.mpf(x)
    H = mp.exp(-x) + x - 1 + mp.exp(-mp.mpf(xn)) * (mp.exp(x) - x - 1)
    return mp.sign(x) * mp.sqrt(H)


def mp_root(xg, G, xn):
    lo, hi = mp.mpf(min(xg, 0.0)), mp.mpf(max(xg, 0.0))
    for _ in range(120):
        m = (lo + hi) / 2
        if m + mp.mpf(G) * mp_S(m, xn) > mp.mpf(xg):
            hi = m
        else:
            lo = m
    return (lo + hi) / 2


def poisson_in_depth(xg, G, xn):
    """Finite-volume Poisson solution in Debye lengths; surface value."""
    t = np.linspace(0, 1, 4001)
    s = 30 * np.expm1(5 * t) / np.expm1(5)
    h = np.diff(s)
    vol = np.zeros_like(s)
    vol[:-1] += h / 2
    vol[1:] += h / 2
    u, d, c = np.zeros_like(s), np.exp(-xn), np.sqrt(2) / G
    for _ in range(1000):
        ep, en = np.exp(-u), d * np.exp(u)
        slope = np.diff(u) / h
        res = -vol * (1 - d - ep + en)
        res[:-1] += slope
        res[1:] -= slope
        res[0] += c * (xg - u[0])
        diag = -vol * (ep + en)
        diag[:-1] -= 1 / h
        diag[1:] -= 1 / h
        diag[0] -= c
        ab = np.zeros((3, len(s)))
        ab[0, 1:] = 1 / h
        ab[2, :-1] = 1 / h
        diag[-1], res[-1], ab[2, -2] = 1.0, 0.0, 0.0
        ab[1] = diag
        du = solve_banded((1, 1), ab, -res)
        size = np.max(np.abs(du))
        u += du / max(1.0, size)
        if size < 1e-8:
            return u[0]
    raise AssertionError("Poisson solver did not converge")


# ---------------- model parameters of the example ----------------
T, eps_s, eps_i, t_ins = 300.0, 12.0, 4.0, 2e-9
p_bulk, n_intr = 5e23, 1e16
phit = const.k * T / const.e
C_ins = eps_i * const.epsilon_0 / t_ins
gamma = np.sqrt(2 * const.e * eps_s * const.epsilon_0 * p_bulk) / C_ins
G_ex = gamma / np.sqrt(phit)
xn_ex = 2 * np.log(p_bulk / n_intr)
print(f"temperature {T:.0f} K, thermal voltage {phit*1e3:.5f} mV")
print(f"permittivities: semiconductor {eps_s:.0f}, insulator {eps_i:.0f}")
print(f"insulator thickness {t_ins*1e9:.1f} nm")
print(f"hole density {p_bulk:.1e}, intrinsic {n_intr:.1e} m^-3")
print(f"insulator capacitance {C_ins*1e3:.4f} mF/m^2")
print(f"body factor {gamma:.5f} V^0.5, G = {G_ex:.5f}")
print(f"xn = {xn_ex:.5f}, 2*Fermi potential {xn_ex*phit:.5f} V")

# first integral of Poisson's equation against quadrature of the charge
d_ex = np.exp(-xn_ex)
for x in (-6.0, -0.5, 0.8, 20.0, 40.0):
    area = quad(lambda v: 1 - d_ex - np.exp(-v) + d_ex * np.exp(v),
                0, x, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    assert abs(area - float(mp_S(x, xn_ex)**2)) < 1e-8 * (1 + abs(area))

# surface potential from the full depth profile
worst = 0.0
for vg in (-1.0, 0.6, 1.5):
    x_depth = poisson_in_depth(vg / phit, G_ex, xn_ex)
    x_fast = float(surface_potential(vg / phit, G_ex, xn_ex)[2])
    worst = max(worst, abs(x_depth - x_fast))
assert worst < 2e-3
print(f"depth-profile check: max difference {worst*phit*1e6:.2f} uV")

# exact factorisation behind the inversion guess
X, Q, A, B = sp.symbols("X Q A B", positive=True)   # A = xg, B = G
XD = Q + (sp.sqrt(B**2 / 4 + A - Q) - B / 2)**2
gap = (XD - X) * (2*A + B**2 - XD - X) - ((A - X)**2 - B**2 * (X - Q))
assert sp.simplify(sp.expand(gap)) == 0

# explicit Lambert function
log_t = np.linspace(-25, 180, 8201)
W_true = lambertw(np.exp(log_t)).real
W_err = np.max(np.abs(lambert_explicit(log_t) / W_true - 1))
assert W_err < 0.025
print(f"explicit Lambert W: max relative error {W_err*100:.3f} %")

# derivatives of S, including the series branch
for x in (-8.0, -2e-3, -5e-4, 4e-4, 1.5e-3, 2.0, 33.0, 42.0):
    got = signed_root(x, xn_ex)
    for order in range(3):
        true = float(mp.diff(lambda v: mp_S(v, xn_ex), x, order))
        assert abs(float(got[order]) - true) < 1e-7 * (1 + abs(true))

# cubic error law of one Halley correction
print("Halley constant C in e_new = C*e^3 (predicted, measured):")
C_list = []
for x in (-8.0, 0.01, 20.0, 36.0, 40.0, 60.0):
    r1, r2, r3 = (mp.mpf(G_ex) * mp.diff(lambda v: mp_S(v, xn_ex), x, k)
                  for k in (1, 2, 3))
    r1 += 1
    C = float((r2 / (2 * r1))**2 - r3 / (6 * r1))
    xg = float(mp.mpf(x) + mp.mpf(G_ex) * mp_S(x, xn_ex))
    e = 0.01
    up = float(halley(x + e, xg, G_ex, xn_ex)) - x
    down = float(halley(x - e, xg, G_ex, xn_ex)) - x
    measured = (up - down) / (2 * e**3)
    assert abs(measured - C) < 5e-5
    C_list.append(C)
    print(f"  x = {x:6.2f}: {C:+.6f} {measured:+.6f}")
rho = (G_ex / np.sqrt(2)) / (1 + G_ex / np.sqrt(2))
assert abs(C_list[1] + rho * (1 - rho) / 36) < 5e-4
assert abs(C_list[-1] * 48 - 1) < 0.01
print(f"  limits: flat band {-rho*(1-rho)/36:+.6f}, deep {1/48:+.6f}")

# scan of the whole domain against bisection
tiny = np.logspace(-12, 0, 40)
xg_axis = np.concatenate([np.linspace(-150, 150, 1501), tiny, -tiny])
G_axis = np.array([1, 1.45, 2, 3, 5, 10, 20.0])
xn_axis = np.array([20, 30, 40, 60, 100.0])
xg_s, G_s, xn_s = (v.ravel() for v in np.meshgrid(
    xg_axis, G_axis, xn_axis, indexing="ij"))
x_ref = reference_bisection(xg_s, G_s, xn_s)
stages = surface_potential(xg_s, G_s, xn_s)
errs = [np.abs((x - x_ref).astype(float)) for x in stages]
e0, e1, e2 = (float(np.max(v)) for v in errs)
x_newton = newton(newton(stages[0], xg_s, G_s, xn_s), xg_s, G_s, xn_s)
eN = float(np.max(np.abs((x_newton - x_ref).astype(float))))
assert e0 < 0.5
assert e2 * phit < 1e-9
assert e1 * phit > 1e-9 and eN * phit > 1e-9
k = int(np.argmax(errs[0]))
print(f"scan: {len(xg_s)} points, |xg| <= {xg_axis.max():.0f}, "
      f"G {G_axis.min():.0f}-{G_axis.max():.0f}, "
      f"xn {xn_axis.min():.0f}-{xn_axis.max():.0f}")
print(f"  max error of guess {e0:.4f} kT/q = {e0*phit*1e3:.3f} mV")
print(f"  found at xg={xg_s[k]:.2f}, G={G_s[k]:.2f}, xn={xn_s[k]:.0f}")
print(f"  max error after 1 Halley {e1*phit:.2e} V")
print(f"  max error after 2 Halley {e2*phit:.2e} V")
print(f"  max error after 2 Newton {eN*phit:.2e} V")

# traces of the algorithm
xg = -1.0 / phit
x0, W = accumulation_guess(-xg, G_ex)
_, x1, x2 = surface_potential(xg, G_ex, xn_ex)
print(f"trace at -1.0 V: xg = {xg:.6f}, W = {W:.6f}")
print(f"  x0 = {x0:.6f}, x1 = {x1:.9f}, x2 = {x2:.12f}")
xg = 1.5 / phit
x0, (x_rough, q, xd, xe, K, u) = positive_guess(xg, G_ex, xn_ex)
_, x1, x2 = surface_potential(xg, G_ex, xn_ex)
print(f"trace at +1.5 V: xg = {xg:.6f}, rough x = {x_rough:.6f}")
print(f"  1-q = {1-q:.2e}, xd = {xd:.6f}, xe = {xe:.6f}")
print(f"  K = {K:.6f}, u = {u:.6f}")
print(f"  x0 = {x0:.6f}, x1 = {x1:.9f}, x2 = {x2:.12f}")

# worked table with a high-precision reference
print("V_GB-V_FB (V), psi_s (V), |error| of guess, 1st, 2nd (V):")
for vg in (-3.0, -1.0, -0.1, 0.0, 0.2, 0.6, 1.0, 1.2, 1.5, 3.0):
    xg = vg / phit
    root = mp_root(xg, G_ex, xn_ex)
    es = [abs(float(mp.mpf(float(x)) - root)) * phit
          for x in surface_potential(xg, G_ex, xn_ex)]
    assert es[2] < 1e-9
    print(f"  {vg:+.1f} {float(root)*phit:+.10f} "
          f"{es[0]:.1e} {es[1]:.1e} {es[2]:.1e}")

print("success")
```

Running it gives:

```
temperature 300 K, thermal voltage 25.85200 mV
permittivities: semiconductor 12, insulator 4
insulator thickness 2.0 nm
hole density 5.0e+23, intrinsic 1.0e+16 m^-3
insulator capacitance 17.7084 mF/m^2
body factor 0.23299 V^0.5, G = 1.44909
xn = 35.45507, 2*Fermi potential 0.91658 V
depth-profile check: max difference 0.20 uV
explicit Lambert W: max relative error 1.972 %
Halley constant C in e_new = C*e^3 (predicted, measured):
  x =  -8.00: +0.018606 +0.018605
  x =   0.01: -0.006939 -0.006939
  x =  20.00: -0.000046 -0.000046
  x =  36.00: -0.017846 -0.017846
  x =  40.00: +0.028796 +0.028795
  x =  60.00: +0.020833 +0.020833
  limits: flat band -0.006943, deep +0.020833
scan: 55335 points, |xg| <= 150, G 1-20, xn 20-100
  max error of guess 0.2949 kT/q = 7.623 mV
  found at xg=10.20, G=20.00, xn=20
  max error after 1 Halley 3.97e-06 V
  max error after 2 Halley 9.58e-16 V
  max error after 2 Newton 9.49e-07 V
trace at -1.0 V: xg = -38.681727, W = 16.989887
  x0 = -6.309664, x1 = -6.231852438, x2 = -6.231845082281
trace at +1.5 V: xg = 58.022591, rough x = 47.984631
  1-q = 0.00e+00, xd = 48.079730, xe = 70.065304
  K = 14.577328, u = 7.952984
  x0 = 40.208082, x1 = 40.177755551, x2 = 40.177754750719
V_GB-V_FB (V), psi_s (V), |error| of guess, 1st, 2nd (V):
  -3.0 -0.2226785028 6.8e-04 9.1e-09 9.4e-18
  -1.0 -0.1611056577 2.0e-03 1.9e-07 1.8e-18
  -0.1 -0.0417710723 3.9e-03 4.1e-07 5.3e-18
  +0.0 +0.0000000000 1.0e-17 2.5e-33 0.0e+00
  +0.2 +0.1261422723 1.6e-05 8.2e-15 3.6e-18
  +0.6 +0.4485241861 1.9e-11 8.6e-18 8.6e-18
  +1.0 +0.7955574453 1.7e-09 6.3e-17 6.3e-17
  +1.2 +0.9592261961 1.4e-05 8.9e-14 2.7e-17
  +1.5 +1.0386753072 7.8e-04 2.1e-08 6.8e-17
  +3.0 +1.1186423954 1.1e-03 3.9e-08 7.3e-17
success
```
